# Broken symmetry and spurious crystal fields in density-density $d^2$ models: test program

```python
# d2 free ion: full Coulomb operator H versus its density-density truncation Hdd.
# Tested: Hdd = diag(H) in the determinant basis; it breaks SO(3), spin SU(2) and (real
# basis) cubic symmetry; its levels depend on the orbital basis; inside 3F, for
# M_S=+-1 only, the cubic average of the real-basis Hdd-H (just a part of it) is, up to a
# constant, a field with 10Dq_eff = -24B/11 plus a rank-6 part; it polarises occupations from order
# beta^2; the one-body field eps restoring n=2/5 has eps(z2)-eps(xz) = 3B - kT ln2 at low T.
# F0,F2,F4 Slater integrals; A,B,C Racah parameters; U_ab, J_ab direct/exchange integrals.
# Real order: xy,yz,z2,xz,x2-y2; complex order m=-2..2. Example: V3+, average-of-
# configuration Hartree-Fock, def2-TZVP. Energies in eV.
import numpy as np
from itertools import combinations
from scipy.linalg import eigh, expm
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.constants import physical_constants as pc
from sympy.physics.wigner import gaunt
from pyscf import gto, scf

HA = pc['Hartree energy in eV'][0]
KB = pc['Boltzmann constant in eV/K'][0]
CM = pc['electron volt-inverse meter relationship'][0] / 100
fmt = lambda v, d=4: ' '.join(f'{round(float(x), d) + 0.0:.{d}f}' for x in v)

# ---- average-of-configuration HF
mol = gto.M(atom='V 0 0 0', basis='def2-tzvp', charge=3, spin=2, verbose=0)
n = mol.nao_nr()
S = mol.intor('int1e_ovlp'); h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
eri = mol.intor('int2e').reshape(n, n, n, n)
Gm = (2 * eri - eri.transpose(0, 2, 1, 3)).reshape(n * n, n * n)
G = lambda P: (Gm @ P.ravel()).reshape(n, n)
loc = mol.ao_loc_nr(); sp = []; ds = []
for sh in range(mol.nbas):
    l = mol.bas_angular(sh)
    for c in range(mol.bas_nctr(sh)):
        st = loc[sh] + c * (2 * l + 1)
        if l < 2: sp += list(range(st, st + 2 * l + 1))
        if l == 2: ds.append(st)
ds = np.array(ds)
def dshell(rad):
    Cd = np.zeros((n, 5))
    for m in range(5): Cd[ds + m, m] = rad
    return Cd
def solve(Fc, Fd):
    Cc = np.zeros((n, 9)); Cc[sp] = eigh(Fc[np.ix_(sp, sp)], S[np.ix_(sp, sp)])[1][:, :9]
    z = np.ix_(ds + 2, ds + 2); rad = eigh(Fd[z], S[z])[1]
    Cd = dshell(rad[:, 0])
    return Cc @ Cc.T, Cd @ Cd.T, rad
Fg = h + G(np.asarray(scf.hf.init_guess_by_minao(mol)) / 2)
Pc, Pd, rad = solve(Fg, Fg)
for it in range(800):
    Gc, Gd = G(Pc), G(Pd)
    Pc1, Pd1, rad = solve(h + Gc + 0.2 * Gd, h + Gc + Gd / 9)
    err = max(abs(Pc1 - Pc).max(), abs(Pd1 - Pd).max())
    Pc += 0.4 * (Pc1 - Pc); Pd += 0.4 * (Pd1 - Pd)
    if err < 1e-10: break
assert err < 1e-10
def e_d(t):
    Ct = dshell(np.cos(t) * rad[:, 0] + np.sin(t) * rad[:, 1]); P = Ct @ Ct.T
    return 2 * np.sum(P * (h + G(Pc))) / 5 + np.sum(P * G(P)) / 45
assert abs(e_d(1e-4) - e_d(-1e-4)) / 2e-4 < 1e-6 and e_d(0.05) > e_d(0) < e_d(-0.05)
Cd = dshell(rad[:, 0])
Cd = Cd * np.sign(mol.eval_gto('GTOval_sph', np.array([[.5, .3, .8]])) @ Cd)
V = HA * np.einsum('pqrs,pa,qb,rc,sd->abcd', eri, Cd, Cd, Cd, Cd, optimize=True).transpose(0, 2, 1, 3)

# ---- Slater integrals by radial quadrature
x = np.linspace(np.log(1e-5), np.log(30.), 40001); r = np.exp(x)
pts = np.zeros((len(r), 3)); pts[:, 2] = r
rho = (mol.eval_gto('GTOval_sph', pts) @ Cd[:, 2]) ** 2 * 4 * np.pi / 5 * r ** 3
assert abs(trapezoid(rho, x) - 1) < 1e-7
F = {k: 2 * HA * trapezoid(rho * r ** (-k - 1.) * cumulative_trapezoid(rho * r ** k, x, initial=0), x)
     for k in (0, 2, 4)}
A, B, C = F[0] - F[4] / 9, F[2] / 49 - 5 * F[4] / 441, 35 * F[4] / 441

# ---- angular algebra
ms = range(-2, 3)
ck = {k: np.array([[(-1) ** a * np.sqrt(4 * np.pi / (2 * k + 1)) * float(gaunt(2, k, 2, -a, a - b, b))
                    for b in ms] for a in ms]) for k in (0, 2, 4)}
T = np.zeros((5, 5), complex); T[2, 2] = 1
for m in (1, 2):
    T[2 - m, 2 + m] = 2 ** -.5; T[2 + m, 2 + m] = (-1) ** m * 2 ** -.5
    T[2 - m, 2 - m] = 1j * 2 ** -.5; T[2 + m, 2 - m] = -1j * (-1) ** m * 2 ** -.5
rot4 = lambda W4, X: np.einsum('ijkl,ia,jb,kc,ld->abcd', W4, X.conj(), X.conj(), X, X, optimize=True)
idx = np.indices((5,) * 4); cons = (idx[0] + idx[1] == idx[2] + idx[3])
gaunt_V = lambda Fk: rot4(sum(Fk[k] * np.einsum('ac,db->abcd', ck[k], ck[k]) for k in Fk) * cons, T)
tol = 5e-5  # eV, radial quadrature error
assert abs(gaunt_V(F) - V).max() < tol
lp = np.diag([np.sqrt(6 - m * (m + 1)) for m in range(-2, 2)], -1)
lv = [T.conj().T @ o @ T for o in ((lp + lp.T) / 2, (lp - lp.T) / 2j, np.diag(list(ms)))]
pairs = list(combinations(range(10), 2)); W = np.zeros((100, 45)); occ = np.zeros((45, 5))
for p, (i, j) in enumerate(pairs):
    W[10 * i + j, p] = 2 ** -.5; W[10 * j + i, p] = -2 ** -.5; occ[p, i // 2] += 1; occ[p, j // 2] += 1
I2, I5, I10 = np.eye(2), np.eye(5), np.eye(10)
one = lambda o: W.T @ (np.kron(o, I10) + np.kron(I10, o)) @ W
orb = lambda o: one(np.kron(o, I2))
many = lambda X: W.T @ np.kron(np.kron(X, I2), np.kron(X, I2)) @ W
ham = lambda W4: W.T @ np.einsum('abcd,su,tv->asbtcudv', W4, I2, I2).reshape(100, 100) @ W
L = [orb(o) for o in lv]
Sp = one(np.kron(I5, [[0, 1], [0, 0]])); up = np.diag(one(np.kron(I5, np.diag([.5, -.5])))) > .9
com = lambda a, b: np.linalg.norm(a @ b - b @ a)
def truncate(W4, X):  # number-operator definition in basis X; returns levels and operator
    Vb = rot4(W4.astype(complex), X)
    E = np.array([(Vb[i // 2, j // 2, i // 2, j // 2] - (i % 2 == j % 2) * Vb[i // 2, j // 2, j // 2, i // 2]).real
                  for i, j in pairs])
    M = many(X)
    assert abs(np.diag(M.conj().T @ ham(W4) @ M) - E).max() < 1e-10
    return E, M @ np.diag(E) @ M.conj().T

H = ham(V); ev, vec = eigh(H)
terms = {'3F': (A - 8 * B, 21), '1D': (A - 3 * B + 2 * C, 5), '3P': (A + 7 * B, 9),
         '1G': (A + 4 * B + 2 * C, 9), '1S': (A + 14 * B + 7 * C, 1)}
assert abs(ev - np.sort(np.concatenate([[e] * g for e, g in terms.values()]))).max() < tol
assert max(com(H, o) for o in L + [Sp]) < 1e-8
Er, Hr = truncate(V, I5 + 0j); Ec, Hc = truncate(V, T.conj().T)
assert abs(np.sort(Er[up]) - A - B * np.array([-8] * 2 + [-5] * 5 + [1] * 2 + [4])).max() < tol
assert abs(np.sort(Ec[up]) - A - B * np.array([-8] * 4 + [-5, -2, -2, 1, 1, 4])).max() < tol
pD = np.array([sum(abs(o[a, b]) ** 2 for o in lv) / 5 for a, b in combinations(range(5), 2)])
assert abs(Er[up] - (A - 8 * B + 15 * B * pD)).max() < tol
ref0 = [A + 4*B + 3*C] * 5 + [A + 4*B + C] * 2 + [A + 2*B + C] * 4 + [A - 2*B + C] * 10 + [A - 4*B + C] * 4
ms0 = np.array([i % 2 != j % 2 for i, j in pairs])
assert abs(np.sort(Er[ms0]) - np.sort(ref0)).max() < tol
assert abs(com(Hr, Sp) - 2 * np.sqrt(10 * C * C + 50 * B * C + 79 * B * B)) < tol
C3o = expm(-2j * np.pi / 3 * sum(lv) / np.sqrt(3))
C3, C4, C2 = many(C3o), many(expm(-.5j * np.pi * lv[2])), many(expm(-1j * np.pi * lv[0]))
assert com(Hr, C4) < 1e-8 and com(Hr, C2) < 1e-8 and com(Hr, C3) > B
assert com(Hc, L[2]) < 1e-8 and min(com(Hc, L[0]), com(Hr, L[0]), com(Hr, L[2]), com(Hc, Sp)) > B
R = expm(-1j * (0.3 * lv[0] - 0.7 * lv[1] + 0.5 * lv[2])); ER, HR = truncate(V, R)
assert abs(ER - Er).max() < 1e-8 and np.linalg.norm(HR - Hr) > B
phi = 0.4; X = I5 + 0j; X[2, 2] = X[4, 4] = np.cos(phi); X[4, 2] = np.sin(phi); X[2, 4] = -np.sin(phi)
Ephi = truncate(V, X)[0][pairs.index((0, 4))]
assert abs(Ephi - (A - 8 * B + 12 * B * np.sin(phi) ** 2)) < tol
H0 = truncate(gaunt_V({0: 5., 2: 0., 4: 0.}), R @ X)[1]
assert max(com(H0, o) for o in L + [Sp]) < 1e-9
EB, HB = truncate(gaunt_V({0: 5., 2: 5., 4: 9.}), I5 + 0j)  # B = 0
assert np.ptp(EB[up]) < 1e-10 and com(HB, L[0]) > 0.1

# ---- first-order field inside 3F, M_S = 1
blk = lambda o: o[np.ix_(up, up)]
Q = eigh(blk(H))[1][:, :7]; pr = lambda o: Q.conj().T @ blk(o) @ Q
ones = np.array([pr(orb(np.outer(I5[a], I5[b]))).ravel() for a in range(5) for b in range(5)]).T
def rank6(O):
    res = (O.ravel() - ones @ np.linalg.lstsq(ones, O.ravel(), rcond=1e-10)[0]).reshape(7, 7)
    return np.linalg.eigvalsh(res)
shifts = {}
for name, Hx, ref in (('real', Hr, [0, 0, 3, 3, 4.8, 5.4, 5.4]), ('complex', Hc, [0] * 4 + [4.8, 7.2, 7.2])):
    e = np.linalg.eigvalsh(blk(H + 1e-6 * (Hx - H)))[:7]
    shifts[name] = np.linalg.eigvalsh(pr(Hx - H))
    assert abs((e - ev[0]) / 1e-6 / B - ref).max() < 1e-3 and abs(shifts[name] / B - ref).max() < 1e-4
Dav = sum(g @ (Hr - H) @ g.conj().T for g in (np.eye(45), C3, C3 @ C3)) / 3
assert com(Dav, C4) < 1e-8
Oc = pr(Dav); cub = np.linalg.eigvalsh(Oc); Vq = pr(orb(np.diag([-4., -4, 6, -4, 6])))
assert abs(cub / B - ([0] + [3] * 3 + [4.2] * 3)).max() < 1e-4
assert abs(np.linalg.eigvalsh(Vq) - ([-6] * 3 + [2] * 3 + [12])).max() < 1e-8
Dq10 = 10 * (np.trace(Oc @ Vq) / np.trace(Vq @ Vq)).real
assert abs(Dq10 / B + 24 / 11) < 1e-4
r6r, r6c = rank6(Oc), rank6(pr(Hc - H))
assert abs(r6r / B - 3 / 77 * np.array([-12] + [-5] * 3 + [9] * 3)).max() < 1e-4
assert abs(r6c / B - 10 / 77 * np.array([-20, -6, -6, 1, 1, 15, 15])).max() < 1e-4
assert abs(rank6(Vq)).max() < 1e-9

# ---- occupations and compensating field
def weights(E, beta):
    w = np.exp(-beta * (E - E.min())); return w / w.sum()
rng = np.random.default_rng(1); Z = rng.normal(size=(5, 5)) + 1j * rng.normal(size=(5, 5))
for E in (Er, Ec, truncate(V, np.linalg.qr(Z)[0])[0]):
    assert abs(occ.T @ (E - E.mean())).max() < 1e-8
b = 1e-3 / B
c2 = ((weights(Er, b) + weights(Er, -b)) @ occ / 2 - .4) / 1e-6
assert abs(c2 - [52 / 75, -26 / 25, 52 / 75, -26 / 25, 52 / 75]).max() < 1e-3
def compensate(E, kts):
    eps = np.zeros(5)
    for kt in kts:
        for _ in range(200):
            w = weights(E + occ @ eps, 1 / kt); nn = w @ occ
            if abs(nn - .4).max() < 1e-13: break
            cov = occ.T @ (w[:, None] * occ) - np.outer(nn, nn)
            s = np.linalg.solve(cov + .2, nn - .4); eps += kt * s / max(1, abs(s).max())
        assert abs(nn - .4).max() < 1e-11
    return eps - eps[3]
eh = compensate(Er, [5000 * B]) * 5000 / B
assert abs(eh[[0, 2, 4]] / (39 / 8) - 1).max() < 1e-2  # next order is about beta*C

print('V3+ avg-config HF/def2-TZVP; all energies in eV unless marked')
print('F0 F2 F4 (eV):', fmt(F.values()))
print('A B C (eV):', fmt([A, B, C], 5), f'; B = {B * CM:.1f} cm^-1')
for t, (e, g) in terms.items():
    print(f'term {t} (deg {g}): E = {ev[np.argmin(abs(ev - e))]:.4f} eV, above 3F {ev[np.argmin(abs(ev - e))] - ev[0]:.4f} eV')
print('real J_ab, pairs a<b (eV):', fmt([V[a, c, c, a] for a, c in combinations(range(5), 2)]))
print('real p_D, pairs a<b:', fmt(pD, 2))
print('real Ms=1 (E-A)/B:', fmt(np.sort(Er[up] - A) / B, 2))
print('complex Ms=1 (E-A)/B:', fmt(np.sort(Ec[up] - A) / B, 2))
for name, E in (('exact', ev), ('real dd', Er), ('complex dd', Ec)):
    u, cnt = np.unique(np.round(E - ev[0], 5), return_counts=True)
    print(f'{name}: {len(u)} levels, mean {E.mean():.4f} eV, rms spread {E.std():.4f} eV')
    print('  above 3F (eV x deg):', ' '.join(f'{abs(a):.3f}x{c}' for a, c in zip(u, cnt)))
print('real norms [Hdd,Lx] [Lz] [S+] [C3] (eV):', fmt([com(Hr, o) for o in (L[0], L[2], Sp, C3)]))
print('complex norms [Hdd,Lx] [Lz] [S+] (eV):', fmt([com(Hc, o) for o in (L[0], L[2], Sp)]))
print(f'eg mixing phi = {phi} rad: E(xy,z2prime) above 3F = {Ephi - ev[0]:.4f} eV')
print('3F shifts real (eV):', fmt(shifts['real']))
print('3F shifts complex (eV):', fmt(shifts['complex']))
print('cubic average A2 T2 T1 (eV):', fmt(cub[[0, 1, 4]]))
print(f'10Dq_eff = {Dq10:.4f} eV = {Dq10 * CM:.0f} cm^-1 = {Dq10 / B:.4f} B')
print('rank-6 part, real cubic average (eV):', fmt(r6r))
print('rank-6 part, complex (eV):', fmt(r6c))
print('high-T dn/(beta B)^2 real:', fmt(c2))
print('high-T (eps-eps_xz)/(beta B^2) at kT=5000B:', fmt(eh, 3))
for Tk in (300., 3000.):
    kt = KB * Tk; dm = (vec * weights(ev, 1 / kt)) @ vec.conj().T
    g1 = np.array([[np.trace(dm @ orb(np.outer(I5[a], I5[c]))) for c in range(5)] for a in range(5)])
    assert abs(g1 - .4 * I5).max() < 1e-6  # degeneracy is exact to integral round-off times beta
    nr, nc = weights(Er, 1 / kt) @ occ, weights(Ec, 1 / kt) @ occ
    eps = compensate(Er, np.geomspace(10., kt, 60))
    if Tk == 300.:
        assert abs(nr - [.5, 0, 1, 0, .5]).max() < 1e-5 and abs(nc - [.5, .25, .5, .25, .5]).max() < 1e-5
        assert abs(eps[2] - (3 * B - kt * np.log(2))) < 1e-5 and abs(eps[[0, 4]] - kt * np.log(2)).max() < 1e-5
    print(f'T = {Tk:.0f} K, kT = {kt:.5f} eV, kT ln2 = {kt * np.log(2):.5f} eV, 3B = {3 * B:.5f} eV')
    print('  n exact:', fmt(np.diag(g1).real))
    print('  n real dd (xy yz z2 xz x2-y2):', fmt(nr))
    print('  n complex dd (m=-2..2):', fmt(nc))
    print('  eps - eps_xz (eV):', fmt(eps, 5))
    print(f'  eps_z2 - eps_xz = {eps[2]:.4f} eV = {eps[2] * CM:.0f} cm^-1')
print('finished without a failed check')
```

It prints:

```
V3+ avg-config HF/def2-TZVP; all energies in eV unless marked
F0 F2 F4 (eV): 21.3947 10.1746 6.3871
A B C (eV): 20.68499 0.13523 0.50691 ; B = 1090.7 cm^-1
term 3F (deg 21): E = 19.6032 eV, above 3F 0.0000 eV
term 1D (deg 5): E = 21.2931 eV, above 3F 1.6900 eV
term 3P (deg 9): E = 21.6316 eV, above 3F 2.0284 eV
term 1G (deg 9): E = 22.2397 eV, above 3F 2.6366 eV
term 1S (deg 1): E = 26.1266 eV, above 3F 6.5234 eV
real J_ab, pairs a<b (eV): 0.9126 1.0478 0.9126 0.5069 0.6421 0.9126 0.9126 0.6421 1.0478 0.9126
real p_D, pairs a<b: 0.20 0.00 0.20 0.80 0.60 0.20 0.20 0.60 0.00 0.20
real Ms=1 (E-A)/B: -8.00 -8.00 -5.00 -5.00 -5.00 -5.00 -5.00 1.00 1.00 4.00
complex Ms=1 (E-A)/B: -8.00 -8.00 -8.00 -8.00 -5.00 -2.00 -2.00 1.00 1.00 4.00
exact: 5 levels, mean 20.8689 eV, rms spread 1.3690 eV
  above 3F (eV x deg): 0.000x21 1.690x5 2.028x9 2.637x9 6.523x1
real dd: 9 levels, mean 20.8689 eV, rms spread 0.8796 eV
  above 3F (eV x deg): 0.000x4 0.406x10 1.048x4 1.217x4 1.318x10 1.623x2 1.859x4 2.130x2 3.143x5
complex dd: 11 levels, mean 20.8689 eV, rms spread 0.8403 eV
  above 3F (eV x deg): 0.000x8 0.406x2 0.811x4 1.048x4 1.217x4 1.318x8 1.623x2 1.859x4 2.231x4 2.637x4 3.143x1
real norms [Hdd,Lx] [Lz] [S+] [C3] (eV): 12.0098 7.7163 5.4559 3.8918
complex norms [Hdd,Lx] [Lz] [S+] (eV): 10.2710 0.0000 6.7437
eg mixing phi = 0.4 rad: E(xy,z2prime) above 3F = 0.2461 eV
3F shifts real (eV): 0.0000 0.0000 0.4057 0.4057 0.6491 0.7302 0.7302
3F shifts complex (eV): 0.0000 0.0000 0.0000 0.0000 0.6491 0.9736 0.9736
cubic average A2 T2 T1 (eV): 0.0000 0.4057 0.5680
10Dq_eff = -0.2950 eV = -2380 cm^-1 = -2.1818 B
rank-6 part, real cubic average (eV): -0.0632 -0.0263 -0.0263 -0.0263 0.0474 0.0474 0.0474
rank-6 part, complex (eV): -0.3512 -0.1054 -0.1054 0.0176 0.0176 0.2634 0.2634
high-T dn/(beta B)^2 real: 0.6933 -1.0400 0.6933 -1.0400 0.6933
high-T (eps-eps_xz)/(beta B^2) at kT=5000B: 4.879 0.000 4.878 0.000 4.879
T = 300 K, kT = 0.02585 eV, kT ln2 = 0.01792 eV, 3B = 0.40568 eV
  n exact: 0.4000 0.4000 0.4000 0.4000 0.4000
  n real dd (xy yz z2 xz x2-y2): 0.5000 0.0000 1.0000 0.0000 0.5000
  n complex dd (m=-2..2): 0.5000 0.2500 0.5000 0.2500 0.5000
  eps - eps_xz (eV): 0.01792 0.00000 0.38776 0.00000 0.01792
  eps_z2 - eps_xz = 0.3878 eV = 3128 cm^-1
T = 3000 K, kT = 0.25852 eV, kT ln2 = 0.17919 eV, 3B = 0.40568 eV
  n exact: 0.4000 0.4000 0.4000 0.4000 0.4000
  n real dd (xy yz z2 xz x2-y2): 0.4630 0.2087 0.6568 0.2087 0.4630
  n complex dd (m=-2..2): 0.4742 0.2911 0.4695 0.2911 0.4742
  eps - eps_xz (eV): 0.16651 0.00000 0.23209 0.00000 0.16651
  eps_z2 - eps_xz = 0.2321 eV = 1872 cm^-1
finished without a failed check
```
